# Gap widening by vibrations in a two-level model with off-diagonal coupling: a program that tests the result

```python
"""
Result under test: for H(x) = [[D/2, g*x], [g*x, -D/2]] the gap averaged
over small displacements x is D + 2*g**2*<x**2>/D.
D: gap at x = 0; g: off-diagonal coupling per length; x: displacement.
The static average diagonalizes H at frozen x, then averages the gap.
Example: rough parameters in the regime of strontium titanate.
Units in the example: eV, nm, K; small energies are printed in meV.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()


def diagonalized_gap(x, D, g, linear=0.0, quadratic=0.0):
    """Gap from numerical diagonalization at each frozen displacement."""
    x = np.atleast_1d(x)
    H = np.zeros((x.size, 2, 2))
    half_gap = (D + linear * x + quadratic * x**2) / 2
    H[:, 0, 0] = half_gap
    H[:, 1, 1] = -half_gap
    H[:, 0, 1] = H[:, 1, 0] = g * x
    levels = np.linalg.eigvalsh(H)
    return levels[:, 1] - levels[:, 0]


def gaussian_mean_gap(D, g, rms, linear=0.0, quadratic=0.0):
    return weights @ diagonalized_gap(rms * nodes, D, g, linear, quadratic)


def static_widening(D, g, mean_square):
    return 2 * g**2 * mean_square / D


# Symbolic expansion of the gap obtained from the matrix eigenvalues.
Ds, gs = sp.symbols("D g", positive=True)
xs = sp.symbols("x", real=True)
roots = list(sp.Matrix([[Ds/2, gs*xs], [gs*xs, -Ds/2]]).eigenvals())
gap_symbol = roots[0] - roots[1]
if gap_symbol.subs({xs: 0, Ds: 1, gs: 1}) < 0:
    gap_symbol = -gap_symbol
expansion = sp.expand(sp.series(gap_symbol, xs, 0, 6).removeO())
assert sp.simplify(expansion.coeff(xs, 0) - Ds) == 0
assert sp.simplify(expansion.coeff(xs, 2) - 2*gs**2/Ds) == 0
assert sp.simplify(expansion.coeff(xs, 4) + 2*gs**4/Ds**3) == 0

# Gaussian average: leading term and relative quartic correction.
for ratio in (0.01, 0.02, 0.04):
    numerical = gaussian_mean_gap(1.0, ratio, 1.0) - 1.0
    relative_error = numerical / static_widening(1.0, ratio, 1.0) - 1
    assert abs(relative_error / (-3 * ratio**2) - 1) < 0.03

# Sinusoidal motion and displaced Gaussian: only <x**2> enters.
phase = 2 * np.pi * (np.arange(400) + 0.5) / 400
x_sine = np.cos(phase)
sine_shift = diagonalized_gap(x_sine, 1.0, 0.02).mean() - 1
assert abs(sine_shift / static_widening(1, 0.02, 0.5) - 1) < 2e-3
x_offset = 0.7 + nodes
offset_shift = weights @ diagonalized_gap(x_offset, 1.0, 0.01) - 1
assert abs(offset_shift / static_widening(1, 0.01, 1.49) - 1) < 2e-3

# Rigorous bounds, pointwise over small and large displacements.
x_wide = np.linspace(-5, 5, 1001)
gap_wide = diagonalized_gap(x_wide, 1.0, 1.0)
upper_bound = 1 + 2 * x_wide**2
lower_bound = upper_bound - 2 * x_wide**4
assert np.all(gap_wide <= upper_bound + 1e-12)
assert np.all(gap_wide >= lower_bound - 1e-12)

# For a fixed distribution centred at x = 0, a linear diagonal term
# averages out at leading order; a quadratic one does not.
for b in (0.0005, -0.0015):
    shift = gaussian_mean_gap(1.0, 0.02, 1.0, 0.03, b) - 1
    predicted = b + static_widening(1.0, 0.02, 1.0)
    assert abs(shift / predicted - 1) < 0.01
    assert np.sign(shift) == np.sign(b + 0.0008)

# Quantized vibration: full electron-phonon diagonalization.
n_basis, phonon, vertex = 30, 0.3, 0.003
lower_op = np.diag(np.sqrt(np.arange(1, n_basis)), 1)
number_op = np.diag(np.arange(n_basis))
H_quantum = (np.kron(np.diag([0.5, -0.5]), np.eye(n_basis))
             + phonon * np.kron(np.eye(2), number_op)
             + vertex * np.kron([[0, 1], [1, 0]], lower_op + lower_op.T))
energies, states = np.linalg.eigh(H_quantum)
for n in (0, 1, 3):
    top = energies[np.argmax(abs(states[n]))]
    bottom = energies[np.argmax(abs(states[n_basis + n]))]
    predicted = 2 * vertex**2 * (2*n + 1) / (1 - phonon**2)
    assert abs((top - bottom - 1) / predicted - 1) < 5e-3

# Example inputs: rough, round values.
D = 3.7                 # eV
g = 20.0                # eV/nm
mode_energy = 0.020     # eV
mass_u = 24.0           # atomic mass units
T_room, T_hot = 300.0, 400.0
kB = const.k / const.e  # eV/K
omega = mode_energy * const.e / const.hbar
mass = mass_u * const.atomic_mass
zero_point = const.hbar / (2 * mass * omega) * 1e18  # nm^2
spring = mass * omega**2 / const.e * 1e-18           # eV/nm^2


def mean_square(T):
    if T == 0:
        return zero_point
    return zero_point / np.tanh(mode_energy / (2 * kB * T))


# Thermal variance from oscillator states on a real-space grid.
q = np.linspace(-12, 12, 2401)
dq = q[1] - q[0]
osc_E, osc_psi = eigh_tridiagonal(
    1/dq**2 + q**2/2, np.full(q.size - 1, -0.5/dq**2),
    select="i", select_range=(0, 34))
q2_levels = (q**2) @ osc_psi**2
for T in (T_room, T_hot):
    boltzmann = np.exp(-(osc_E - osc_E[0]) * mode_energy / (kB*T))
    q2_thermal = boltzmann @ q2_levels / boltzmann.sum()
    variance_grid = 2 * zero_point * q2_thermal
    assert abs(variance_grid / mean_square(T) - 1) < 2e-4

variance = mean_square(T_room)
rms = np.sqrt(variance)
widening = static_widening(D, g, variance)
numerical_widening = gaussian_mean_gap(D, g, rms) - D
quartic = -6 * g**4 * variance**2 / D**3
assert abs(numerical_widening - widening - quartic) < 1e-3 * widening
retardation = 1 / (1 - (mode_energy / D)**2) - 1

# Relaxed excitation: classical free energy of the stiffened spring.
kT = kB * T_room
stiffening = 4 * g**2 / (D * spring)


def free_energy_shift(cells):
    return cells * kT / 2 * np.log1p(stiffening / cells)


classical_rms = np.sqrt(kT / spring)


def ground_weight(x):
    return np.exp(-spring * x**2 / (2 * kT))


def excited_weight(x):
    extra = np.sqrt(D**2 + 4 * g**2 * x**2) - D
    return ground_weight(x) * np.exp(-extra / kT)


limit = 10 * classical_rms
Z_ground = quad(ground_weight, -limit, limit, epsabs=1e-13)[0]
Z_excited = quad(excited_weight, -limit, limit, epsabs=1e-13)[0]
integrated_shift = -kT * np.log(Z_excited / Z_ground)
# The log formula uses the quadratic gap; the integral uses the full gap.
assert abs(integrated_shift / free_energy_shift(1) - 1) < 0.01
classical_widening = static_widening(D, g, classical_rms**2)
assert abs(free_energy_shift(1000) / classical_widening - 1) < 2e-3

# Degenerate bands: three p states, three d states, three directions.
rng = np.random.default_rng(12)
u = rng.normal(scale=rms, size=(60000, 3))
V = np.zeros((len(u), 3, 3))
V[:, 0, 1] = V[:, 1, 0] = g * u[:, 2]
V[:, 0, 2] = V[:, 2, 0] = g * u[:, 1]
V[:, 1, 2] = V[:, 2, 1] = g * u[:, 0]
H6 = np.zeros((len(u), 6, 6))
H6[:, :3, :3] = np.eye(3) * D / 2
H6[:, 3:, 3:] = -np.eye(3) * D / 2
H6[:, :3, 3:] = V
H6[:, 3:, :3] = V
bands = np.linalg.eigvalsh(H6)
centre_shift = np.mean(bands[:, 3:].mean(1) - bands[:, :3].mean(1)) - D
edge_shift = np.mean(bands[:, 3] - bands[:, 2]) - D
# Tolerance covers the quartic term and the sampling error.
assert abs(centre_shift / (2 * widening) - 1) < 0.04
assert 0 < edge_shift < widening

# Thermal expansion: rough size only, sign left open.
expansion_coefficient = 1e-5   # linear, per K
gap_deformation = 5.0          # eV per unit volume strain, magnitude
expansion_shift = (3 * expansion_coefficient * gap_deformation
                   * (T_hot - T_room))
hot_widening = static_widening(D, g, mean_square(T_hot))

print("INPUTS (rough, strontium titanate regime)")
print(f"gap D = {D:.2f} eV")
print(f"coupling g = {g:.1f} eV/nm")
print(f"mode energy = {1e3*mode_energy:.1f} meV")
print(f"mode mass = {mass_u:.1f} u")
print("RESULTS OF THE STATIC FORMULA")
for T in (0.0, T_room, T_hot):
    s2 = mean_square(T)
    print(f"T = {T:.0f} K: mean square x = {s2:.4e} nm^2")
    print(f"T = {T:.0f} K: rms x = {np.sqrt(s2):.5f} nm")
    print(f"T = {T:.0f} K: widening = "
          f"{1e3*static_widening(D, g, s2):.3f} meV")
print(f"average gap at 300 K = {D + widening:.5f} eV")
print(f"widening at 300 K = {widening*const.e:.4e} J")
print(f"change of widening, 300 to 400 K = "
      f"{1e3*(hot_widening - widening):.3f} meV")
print("CHECK AND NEGLECTED EFFECTS AT 300 K")
print(f"coupling at rms x, g*x_rms = {g*rms:.4f} eV")
print(f"small ratio g*x_rms/D = {g*rms/D:.5f}")
print(f"diagonalized average widening = {1e3*numerical_widening:.3f} meV")
print(f"quartic correction = {1e3*quartic:.4f} meV")
print(f"relative finite-phonon correction if coupling were weak = {retardation:.2e}")
print(f"thermal energy kT = {1e3*kT:.3f} meV")
print(f"spring constant k = {spring:.2f} eV/nm^2")
print(f"one-cell relative stiffening = {stiffening:.3f}")
print(f"classical static widening = {1e3*classical_widening:.3f} meV")
print(f"classical free-energy shift, 1 cell = {1e3*free_energy_shift(1):.3f} meV")
print(f"classical free-energy shift, 1000 cells = "
      f"{1e3*free_energy_shift(1000):.3f} meV")
print(f"cancelling diagonal coefficient b = {-2*g**2/D:.2f} eV/nm^2")
print(f"degenerate bands, centre widening = {1e3*centre_shift:.1f} meV")
print(f"degenerate bands, smallest-gap widening = {1e3*edge_shift:.1f} meV")
print("THERMAL EXPANSION, 300 TO 400 K (rough inputs)")
print(f"linear expansion coefficient = {expansion_coefficient:.1e} 1/K")
print(f"gap deformation potential, magnitude = {gap_deformation:.1f} eV")
print(f"gap change, magnitude = {1e3*expansion_shift:.1f} meV")
print("all tests passed")
```

Running it gives:

```
INPUTS (rough, strontium titanate regime)
gap D = 3.70 eV
coupling g = 20.0 eV/nm
mode energy = 20.0 meV
mode mass = 24.0 u
RESULTS OF THE STATIC FORMULA
T = 0 K: mean square x = 4.3543e-05 nm^2
T = 0 K: rms x = 0.00660 nm
T = 0 K: widening = 9.415 meV
T = 300 K: mean square x = 1.1813e-04 nm^2
T = 300 K: rms x = 0.01087 nm
T = 300 K: widening = 25.541 meV
T = 400 K: mean square x = 1.5428e-04 nm^2
T = 400 K: rms x = 0.01242 nm
T = 400 K: widening = 33.357 meV
average gap at 300 K = 3.72554 eV
widening at 300 K = 4.0921e-21 J
change of widening, 300 to 400 K = 7.816 meV
CHECK AND NEGLECTED EFFECTS AT 300 K
coupling at rms x, g*x_rms = 0.2174 eV
small ratio g*x_rms/D = 0.05875
diagonalized average widening = 25.285 meV
quartic correction = -0.2645 meV
relative finite-phonon correction if coupling were weak = 2.92e-05
thermal energy kT = 25.852 meV
spring constant k = 229.66 eV/nm^2
one-cell relative stiffening = 1.883
classical static widening = 24.339 meV
classical free-energy shift, 1 cell = 13.686 meV
classical free-energy shift, 1000 cells = 24.316 meV
cancelling diagonal coefficient b = -216.22 eV/nm^2
degenerate bands, centre widening = 50.2 meV
degenerate bands, smallest-gap widening = 3.9 meV
THERMAL EXPANSION, 300 TO 400 K (rough inputs)
linear expansion coefficient = 1.0e-05 1/K
gap deformation potential, magnitude = 5.0 eV
gap change, magnitude = 15.0 meV
all tests passed
```
